# Bound States of a Cubic Lamella in 4H-SiC with Mass Mismatch: a numerical check

```python
# Result under test: an electron in a cubic lamella of width L inside 4H-SiC,
# treated as a finite well with different masses, has bound levels given by
#   k L = n pi + 2 arctan( m_w kappa / (m_b k) ),  n = 0, 1, 2, ...
#   k = sqrt(2 m_w E)/hbar,  kappa = sqrt(2 m_b (V0 - E))/hbar.
# E: energy above the cubic band edge; V0: well depth; m_w, m_b: masses along
# the c axis (z) in well and barrier. x lies in the tilt plane of the valley,
# y is normal to it. Energies in eV, lengths in nm, masses in electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eig_banded
from scipy.optimize import brentq

C = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m_e in eV nm^2

# Round model parameters
V0 = 0.90
bilayer = 0.25
n_bilayers = 6
L = n_bilayers * bilayer
m_long, m_trans = 0.70, 0.25
m_b, m_xb, m_yb = 0.35, 0.60, 0.30
field = 0.10                                     # V/nm

# Closed forms for the well masses
m_w = 3 * m_long * m_trans / (m_trans + 2 * m_long)
m_xw = (m_trans + 2 * m_long) / 3
m_yw = m_trans

# Inverse-mass tensor of the [001] valley in axes x, y, z with z along [111]
axis_z = np.array([1.0, 1.0, 1.0]) / np.sqrt(3)
valley = np.array([0.0, 0.0, 1.0])
axis_x = valley - (valley @ axis_z) * axis_z
axis_x /= np.linalg.norm(axis_x)
axis_y = np.cross(axis_z, axis_x)
frame = np.array([axis_x, axis_y, axis_z])
inverse_mass = frame @ np.diag([1/m_trans, 1/m_trans, 1/m_long]) @ frame.T
mass_tensor = np.linalg.inv(inverse_mass)
assert abs(1 / inverse_mass[2, 2] - m_w) < 1e-12
assert abs(mass_tensor[0, 0] - m_xw) < 1e-12
assert abs(mass_tensor[1, 1] - m_yw) < 1e-12

# Valley projection: phases of X points along the two in-plane lattice vectors
plane_vectors = np.array([[0.5, -0.5, 0.0], [0.0, 0.5, -0.5]])
projected = {tuple(np.round((plane_vectors @ x_point) % 1.0, 9))
             for x_point in np.eye(3)}
assert projected == {(0.5, 0.0), (0.0, 0.5), (0.5, 0.5)}


def wave_numbers(energy, depth=V0, mw=m_w, mb=m_b):
    return (np.sqrt(2 * mw * energy / C),
            np.sqrt(2 * mb * max(depth - energy, 0.0) / C))


def level(n, width, depth=V0, mw=m_w, mb=m_b, join=None):
    """Root of the phase condition; join=1 imposes continuity of the slope."""
    ratio = mw / mb if join is None else join

    def mismatch(energy):
        k, kappa = wave_numbers(energy, depth, mw, mb)
        return k * width - n * np.pi - 2 * np.arctan(ratio * kappa / k)
    return brentq(mismatch, 1e-10, depth, xtol=1e-14)


def barrier_probability(energy, width):
    k, kappa = wave_numbers(energy)
    t = m_w * kappa / (m_b * k)
    return 1 / (1 + kappa * width * (1 + t*t) / 2 + kappa * t / k)


# Finite-difference Hamiltonian; material faces coincide with cell faces
step, half_box = 0.01, 10.0
z = -half_box + step * (np.arange(round(2 * half_box / step)) + 0.5)


def diagonalize(width, mb=m_b, electric=0.0, count=4):
    inside = np.abs(z) < width / 2
    mass = np.where(inside, m_w, mb)
    face = 2 / (mass[1:] + mass[:-1])
    padded = np.concatenate(([1/mb], face, [1/mb]))
    potential = np.where(inside, 0.0, V0)
    potential = potential + electric * np.clip(z, -width/2, width/2)
    diagonal = C / 2 * (padded[1:] + padded[:-1]) / step**2 + potential
    energies, vectors = eigh_tridiagonal(
        diagonal, -C / 2 * face / step**2, select='i',
        select_range=(0, count - 1))
    outside = np.sum(vectors[~inside]**2, axis=0)
    return energies, outside


def diagonalize_tilted(kx, ky):
    """Two lowest levels with the z-x cross term kept in the Hamiltonian."""
    inside = np.abs(z) < L / 2
    mass = np.where(inside, 1 / inverse_mass[2, 2], m_b)
    face = 2 / (mass[1:] + mass[:-1])
    padded = np.concatenate(([1/m_b], face, [1/m_b]))
    cross = np.where(inside, inverse_mass[0, 2], 0.0)
    wx = np.where(inside, inverse_mass[0, 0], 1 / m_xb)
    wy = np.where(inside, inverse_mass[1, 1], 1 / m_yb)
    band = np.zeros((2, len(z)), dtype=complex)
    band[0] = (C / 2 * ((padded[1:] + padded[:-1]) / step**2
                        + wx * kx**2 + wy * ky**2)
               + np.where(inside, 0.0, V0))
    band[1, :-1] = C / 2 * (-face / step**2
                            + 1j * kx * (cross[1:] + cross[:-1]) / (2*step))
    return eig_banded(band, lower=True, eigvals_only=True,
                      select='i', select_range=(0, 1))


# Levels and barrier probabilities against diagonalization
energies = [level(n, L) for n in (0, 1)]
prob = [barrier_probability(e, L) for e in energies]
fd_energies, fd_prob = diagonalize(L)
slope_rule = [level(n, L, join=1.0) for n in (0, 1)]
for n in (0, 1):
    error = abs(fd_energies[n] - energies[n])
    assert error < 2e-4                       # second-order grid error
    assert abs(fd_prob[n] - prob[n]) < 5e-4
    assert abs(fd_energies[n] - slope_rule[n]) > 10 * error

# Number of levels, also with a much heavier barrier
strength = np.sqrt(2 * m_w * V0 / C)
counts = {}
for width in (1.0, 1.5, 2.0, 2.5, 3.0):
    predicted = int(np.ceil(strength * width / np.pi))
    for barrier_mass in (m_b, 1.0):
        found = int(np.sum(diagonalize(width, barrier_mass)[0] < V0))
        assert found == predicted
    counts[width] = found


# Orthogonality of the two lowest even levels in a wider well
def even_overlap(width, join):
    pair = [wave_numbers(level(n, width, join=join)) for n in (0, 2)]

    def wave(s, state):
        k, kappa = state
        if s < width / 2:
            return np.cos(k * s)
        return np.cos(k * width / 2) * np.exp(-kappa * (s - width / 2))

    def product(a, b):
        integrand = lambda s: wave(s, a) * wave(s, b)
        return (quad(integrand, 0, width/2, epsabs=1e-12)[0]
                + quad(integrand, width/2, np.inf, epsabs=1e-12)[0])
    return product(*pair) / np.sqrt(product(pair[0], pair[0])
                                    * product(pair[1], pair[1]))


wide = 2.5
overlap_flux = even_overlap(wide, None)
overlap_slope = even_overlap(wide, 1.0)
assert abs(overlap_flux) < 1e-8
assert abs(overlap_slope) > 1e-3

# Thin-well binding: barrier mass enters, well mass does not
thin = 0.01
thin_formula = m_b * V0**2 * thin**2 / (2 * C)
thin_binding = V0 - level(0, thin)
for well_mass in (m_w, 2 * m_w):
    binding = V0 - level(0, thin, mw=well_mass)
    assert abs(binding / thin_formula - 1) < 2e-3   # next order in width

# Levels at finite in-plane wave vector, measured from the valley centre
kx_test, ky_test = 1.0, 1.0
T_w = C / 2 * (kx_test**2 / m_xw + ky_test**2 / m_yw)
T_b = C / 2 * (kx_test**2 / m_xb + ky_test**2 / m_yb)
moving = [T_w + level(n, L, depth=V0 + T_b - T_w) for n in (0, 1)]
fd_moving = diagonalize_tilted(kx_test, ky_test)
assert np.max(np.abs(fd_moving - moving)) < 2e-4

# Subband masses from the curvature of the diagonalized levels
small_k = 0.2
rest = diagonalize_tilted(0.0, 0.0)
curv_x = (diagonalize_tilted(small_k, 0.0) - rest) / (C / 2 * small_k**2)
curv_y = (diagonalize_tilted(0.0, small_k) - rest) / (C / 2 * small_k**2)
inv_x = [(1 - p) / m_xw + p / m_xb for p in prob]
inv_y = [(1 - p) / m_yw + p / m_yb for p in prob]
assert np.max(np.abs(curv_x - inv_x)) < 4e-3   # first-order face error
assert np.max(np.abs(curv_y - inv_y)) < 4e-3

# Internal field: leading ground-level shift is quadratic when measured from
# the potential at the well centre; the lower barrier itself falls linearly,
# and the binding to it falls nearly linearly
with_field = diagonalize(L, electric=field)[0]
with_half = diagonalize(L, electric=field / 2)[0]
shift = with_field[0] - fd_energies[0]
half_shift = with_half[0] - fd_energies[0]
assert abs(shift / half_shift - 4) < 0.2
lower_barrier = V0 - field * L / 2

print(f"hbar^2/m_e = {C:.6f} eV nm^2")
print(f"well depth V0 = {V0:.2f} eV")
print(f"bilayers = {n_bilayers}, spacing = {bilayer:.2f} nm, L = {L:.2f} nm")
print(f"cubic masses m_l, m_t = {m_long:.2f}, {m_trans:.2f} m_e")
print(f"well masses z, x, y = {m_w:.5f}, {m_xw:.5f}, {m_yw:.5f} m_e")
print(f"barrier masses z, x, y = {m_b:.2f}, {m_xb:.2f}, {m_yb:.2f} m_e")
print(f"well tensor w_zz, w_xz, w_xx = {inverse_mass[2, 2]:.4f}, "
      f"{inverse_mass[0, 2]:.4f}, {inverse_mass[0, 0]:.4f} 1/m_e")
print(f"sqrt(2 m_w V0)/hbar = {strength:.4f} 1/nm")
print(f"its product with L = {strength * L:.4f} rad")
print(f"threshold width of level 1 = {np.pi / strength:.4f} nm")
print(f"threshold width of level 2 = {2 * np.pi / strength:.4f} nm")
for n in (0, 1):
    k, kappa = wave_numbers(energies[n])
    t = m_w * kappa / (m_b * k)
    print(f"level {n}: E = {energies[n]:.5f} eV, "
          f"binding = {V0 - energies[n]:.5f} eV")
    print(f"  k = {k:.4f} 1/nm, kappa = {kappa:.4f} 1/nm, t = {t:.4f}")
    print(f"  k L = {k * L:.4f} rad, 2 arctan t = {2*np.arctan(t):.4f} rad")
    print(f"  diagonalized E = {fd_energies[n]:.5f} eV")
    print(f"  slope-continuity E = {slope_rule[n]:.5f} eV")
    print(f"  barrier probability = {prob[n]:.4f}, "
          f"diagonalized = {fd_prob[n]:.4f}")
    print(f"  subband masses x, y = {1/inv_x[n]:.4f}, {1/inv_y[n]:.4f} m_e")
    print(f"  from curvature x, y = {1/curv_x[n]:.4f}, {1/curv_y[n]:.4f} m_e")
for width, found in counts.items():
    print(f"L = {width:.1f} nm: number of bound levels = {found}")
for number in (4, 5, 6, 7, 8):
    print(f"{number} bilayers: ground level E = "
          f"{level(0, number * bilayer):.4f} eV")
print(f"overlap of levels 0 and 2, L = {wide:.1f} nm, "
      f"flux rule: {abs(overlap_flux):.1e}")
print(f"same overlap, slope rule: {abs(overlap_slope):.4f}")
print(f"thin well L = {thin:.2f} nm: binding = {thin_binding*1e3:.5f} meV, "
      f"limit formula = {thin_formula*1e3:.5f} meV")
print(f"in-plane test kx, ky = {kx_test:.1f}, {ky_test:.1f} 1/nm")
print(f"  T_w = {T_w:.5f} eV, T_b = {T_b:.5f} eV, "
      f"shifted depth = {V0 + T_b - T_w:.5f} eV")
for n in (0, 1):
    print(f"  level {n}: condition {moving[n]:.5f} eV, "
          f"diagonalized {fd_moving[n]:.5f} eV")
print(f"field = {field:.2f} V/nm, energy drop over L = {field*L:.3f} eV")
print(f"  ground-level shift = {shift*1e3:.3f} meV, "
      f"at half field = {half_shift*1e3:.3f} meV")
print(f"  level 1 lies {lower_barrier - with_field[1]:.4f} eV "
      f"below the lower barrier")
print("finished without a failed check")
```

Output:

```
hbar^2/m_e = 0.076200 eV nm^2
well depth V0 = 0.90 eV
bilayers = 6, spacing = 0.25 nm, L = 1.50 nm
cubic masses m_l, m_t = 0.70, 0.25 m_e
well masses z, x, y = 0.31818, 0.55000, 0.25000 m_e
barrier masses z, x, y = 0.35, 0.60, 0.30 m_e
well tensor w_zz, w_xz, w_xx = 3.1429, -1.2122, 2.2857 1/m_e
sqrt(2 m_w V0)/hbar = 2.7416 1/nm
its product with L = 4.1123 rad
threshold width of level 1 = 1.1459 nm
threshold width of level 2 = 2.2918 nm
level 0: E = 0.22451 eV, binding = 0.67549 eV
  k = 1.3693 1/nm, kappa = 2.4910 1/nm, t = 1.6538
  k L = 2.0539 rad, 2 arctan t = 2.0539 rad
  diagonalized E = 0.22450 eV
  slope-continuity E = 0.23629 eV
  barrier probability = 0.0910, diagonalized = 0.0910
  subband masses x, y = 0.5542, 0.2539 m_e
  from curvature x, y = 0.5540, 0.2539 m_e
level 1: E = 0.78514 eV, binding = 0.11486 eV
  k = 2.5607 1/nm, kappa = 1.0272 1/nm, t = 0.3647
  k L = 3.8410 rad, 2 arctan t = 0.6994 rad
  diagonalized E = 0.78511 eV
  slope-continuity E = 0.79581 eV
  barrier probability = 0.4953, diagonalized = 0.4952
  subband masses x, y = 0.5737, 0.2725 m_e
  from curvature x, y = 0.5733, 0.2725 m_e
L = 1.0 nm: number of bound levels = 1
L = 1.5 nm: number of bound levels = 2
L = 2.0 nm: number of bound levels = 2
L = 2.5 nm: number of bound levels = 3
L = 3.0 nm: number of bound levels = 3
4 bilayers: ground level E = 0.3582 eV
5 bilayers: ground level E = 0.2804 eV
6 bilayers: ground level E = 0.2245 eV
7 bilayers: ground level E = 0.1834 eV
8 bilayers: ground level E = 0.1525 eV
overlap of levels 0 and 2, L = 2.5 nm, flux rule: 1.9e-16
same overlap, slope rule: 0.0093
thin well L = 0.01 nm: binding = 0.18597 meV, limit formula = 0.18602 meV
in-plane test kx, ky = 1.0, 1.0 1/nm
  T_w = 0.22167 eV, T_b = 0.19050 eV, shifted depth = 0.86883 eV
  level 0: condition 0.44329 eV, diagonalized 0.44330 eV
  level 1: condition 0.99103 eV, diagonalized 0.99104 eV
field = 0.10 V/nm, energy drop over L = 0.150 eV
  ground-level shift = -2.938 meV, at half field = -0.736 meV
  level 1 lies 0.0460 eV below the lower barrier
finished without a failed check
```
